# Cavity derivation of the DMFT impurity action and its self-consistency condition: a program that tests the result

```python
"""
Result under test: in dynamical mean-field theory the bath of the impurity is
    Delta = sum_ij t_0i Gcav_ij t_j0 = zeta - 1/G_00,
    Gcav_ij = G_ij - G_i0 G_0j / G_00   (lattice with site 0 removed),
so that the inverse Weiss function is  i w + mu - Delta = Sigma + 1/G_00.
Symbols: t_ij hopping (H = + sum t_ij c+_i c_j), zeta = i w + mu - Sigma,
G lattice Green's function, Sigma local self-energy, U on-site repulsion,
T temperature as an energy. Energies in eV, hbar = k_B = 1.
At half filling mu = U/2 cancels the Hartree energy; both are then left out.
"""
import itertools
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import simpson
from scipy.special import jv


def hopping_matrix(length, bonds):
    """Real-space hopping of a periodic lattice; each bond is (vector, amplitude)."""
    dim = len(bonds[0][0])
    sites = np.array(list(itertools.product(range(length), repeat=dim)))
    rows = np.arange(len(sites))
    hop = np.zeros((len(sites), len(sites)))
    for vector, amplitude in bonds:
        for sign in (1, -1):
            target = (sites + sign * np.array(vector)) % length
            cols = np.ravel_multi_index(tuple(target.T), (length,) * dim)
            hop[rows, cols] += amplitude
    return hop


def band_energies(length, bonds):
    """Dispersion on the momentum mesh of the same periodic lattice."""
    dim = len(bonds[0][0])
    mesh = np.array(list(itertools.product(range(length), repeat=dim)))
    momenta = 2 * np.pi * mesh / length
    return sum(2 * a * np.cos(momenta @ np.array(v)) for v, a in bonds)


def removed_site_green(hop, zeta):
    """Green's function after site 0 has really been deleted."""
    return np.linalg.inv(zeta * np.eye(len(hop) - 1) - hop[1:, 1:])


def removed_site_bath(hop, zeta):
    return hop[0, 1:] @ removed_site_green(hop, zeta) @ hop[1:, 0]


def cluster_green(onebody, repulsion, vectors, temperature, frequencies):
    """Exact thermal Green's functions of a small cluster (Lehmann sum).
    vectors: real orbital combinations a, b; returns G[frequency, a, b]."""
    norb = len(onebody)
    basis = [[s for s in range(2**norb) if bin(s).count("1") == n]
             for n in range(norb + 1)]
    create = []
    for n in range(norb):
        position = {s: k for k, s in enumerate(basis[n + 1])}
        ops = np.zeros((norb, len(basis[n + 1]), len(basis[n])))
        for k, s in enumerate(basis[n]):
            for i in range(norb):
                if not (s >> i) & 1:
                    sign = (-1) ** bin(s & ((1 << i) - 1)).count("1")
                    ops[i, position[s | (1 << i)], k] = sign
        create.append(ops)
    occupation = [np.array([[(s >> i) & 1 for i in range(norb)] for s in states])
                  for states in basis]
    kinetic = [np.zeros((1, 1))]
    for n in range(1, norb + 1):
        ops = create[n - 1]
        kinetic.append(sum(onebody[i, j] * ops[i] @ ops[j].T
                           for i in range(norb) for j in range(norb)
                           if onebody[i, j] != 0) + np.zeros((len(basis[n]),) * 2))
    eigen = {}
    for up in range(norb + 1):
        for down in range(norb + 1):
            ham = (np.kron(kinetic[up], np.eye(len(basis[down])))
                   + np.kron(np.eye(len(basis[up])), kinetic[down]))
            double = (occupation[up] * repulsion) @ occupation[down].T
            eigen[up, down] = np.linalg.eigh(ham + np.diag(double.ravel()))
    ground = min(e[0][0] for e in eigen.values())
    boltz = {key: np.exp(-(e[0] - ground) / temperature) for key, e in eigen.items()}
    partition = sum(w.sum() for w in boltz.values())
    green = np.zeros((len(frequencies), len(vectors), len(vectors)), complex)
    for up in range(norb):
        for down in range(norb + 1):
            e0, v0 = eigen[up, down]
            e1, v1 = eigen[up + 1, down]
            weight = boltz[up, down][None, :] + boltz[up + 1, down][:, None]
            unit = np.eye(len(basis[down]))
            amps = [v1.T @ np.kron(np.tensordot(v, create[up], axes=1), unit) @ v0
                    for v in vectors]
            for k, w in enumerate(frequencies):
                kernel = weight / (1j * w + e0[None, :] - e1[:, None])
                for a in range(len(vectors)):
                    for b in range(len(vectors)):
                        green[k, a, b] += np.sum(amps[a] * amps[b] * kernel)
    return green / partition


# ---- cavity relation and lattice sums on a frustrated triangular lattice ----
tri_bonds = [((1, 0), -0.3), ((0, 1), -0.3), ((1, -1), 0.1)]
tri_zeta = 0.2 + 0.3j
tri_hop = hopping_matrix(7, tri_bonds)
tri_green = np.linalg.inv(tri_zeta * np.eye(len(tri_hop)) - tri_hop)
tri_local = np.mean(1 / (tri_zeta - band_energies(7, tri_bonds)))
formula = (tri_green[1:, 1:]
           - np.outer(tri_green[1:, 0], tri_green[0, 1:]) / tri_green[0, 0])
cavity_error = np.max(abs(formula - removed_site_green(tri_hop, tri_zeta)))
assert cavity_error < 1e-11
single_sum = tri_hop[0] @ tri_green[:, 0]
double_sum = tri_hop[0] @ tri_green @ tri_hop[:, 0]
assert abs(single_sum - (tri_zeta * tri_local - 1)) < 1e-11
assert abs(double_sum - tri_zeta * (tri_zeta * tri_local - 1)) < 1e-11
tri_bath = removed_site_bath(tri_hop, tri_zeta)
assert abs(tri_bath - (tri_zeta - 1 / tri_local)) < 1e-11
print("Triangular lattice, 49 sites, hoppings -0.3, -0.3, 0.1 eV")
print(f"zeta = {tri_zeta:.3f} eV")
print(f"largest error of cavity relation = {cavity_error:.1e} 1/eV")
print(f"G_00 from momentum sum = {tri_local:.6f} 1/eV")
print(f"Delta with site removed = {tri_bath:.6f} eV")
print(f"zeta - 1/G_00 = {tri_zeta - 1 / tri_local:.6f} eV")

# ---- semicircular band: Delta = D^2 G / 4 ----
half_width = 1.0
theta = (np.arange(2000) + 0.5) * np.pi / 2000
semi_green = 2 * np.mean(np.sin(theta)**2 / (tri_zeta - half_width * np.cos(theta)))
assert abs(tri_zeta - 1 / semi_green - half_width**2 * semi_green / 4) < 1e-10

# ---- decay of the free propagator with dimension d, band variance 1 eV^2 ----
time = np.linspace(0, 12, 6001)


def hypercubic_green(displacement, dimension):
    """|G_R(i w)| at w = 1 eV from the time integral of a product of Bessel functions."""
    hop = 1 / np.sqrt(2 * dimension)
    product = jv(0, 2 * hop * time) ** (dimension - len(displacement))
    for step in displacement:
        product = product * jv(step, 2 * hop * time)
    return abs(simpson(np.exp(-time) * product, x=time))


print("Hypercubic lattice: exponent p in |G_R| ~ d^(-p), d = 200 to 800")
for displacement in [(1,), (1, 1), (2,), (1, 1, 1)]:
    power = np.log(hypercubic_green(displacement, 200)
                   / hypercubic_green(displacement, 800)) / np.log(4)
    assert abs(power - sum(displacement) / 2) < 0.02  # finite-d corrections ~ 1/d
    print(f"displacement {displacement}: p = {power:.4f}")

# ---- interacting star: centre plus z leaves, hopping t/sqrt(z), half filling ----
star_t, star_u, star_temp = 1.0, 4.0, 1.0
star_freq = (2 * np.arange(4) + 1) * np.pi * star_temp


def star_errors(leaves, u):
    """Errors of the quadratic effective action and of the cavity relation."""
    onebody = -0.5 * u * np.eye(leaves + 1)
    onebody[0, 1:] = onebody[1:, 0] = star_t / np.sqrt(leaves)
    centre = np.eye(leaves + 1)[0]
    shell = (1 - centre) / np.sqrt(leaves)
    g = cluster_green(onebody, u * np.ones(leaves + 1), [centre, shell],
                      star_temp, star_freq)
    bath = star_t**2 * (g[:, 1, 1] - g[:, 0, 1] * g[:, 1, 0] / g[:, 0, 0])
    # isolated half-filled atom: poles at +-u/2, hence two free bath levels
    effective = np.diag([-0.5 * u, 0.5 * u, -0.5 * u])
    effective[0, 1:] = effective[1:, 0] = star_t / np.sqrt(2)
    g_eff = cluster_green(effective, np.array([u, 0, 0]), [np.eye(3)[0]],
                          star_temp, star_freq)[:, 0, 0]
    atom = 0.5 / (1j * star_freq - u / 2) + 0.5 / (1j * star_freq + u / 2)
    return g[:, 0, 0] - g_eff, bath - star_t**2 * atom


free_errors = star_errors(3, 0.0)
assert max(np.max(abs(e)) for e in free_errors) < 1e-10
star = {z: star_errors(z, star_u) for z in range(1, 6)}
print(f"Star: t = {star_t} eV, U = {star_u} eV, T = {star_temp} eV")
for z in star:
    print(f"z = {z}: error of G_00 = {np.max(abs(star[z][0])):.3e} 1/eV, "
          f"of Delta = {np.max(abs(star[z][1])):.3e} eV")
for which, name in enumerate(["G_00", "Delta"]):
    size = {z: np.max(abs(star[z][which])) for z in star}
    power = np.log(size[3] / size[5]) / np.log(5 / 3)
    # quadratic extrapolation in 1/z from z = 3, 4, 5 to infinite z
    limit = 4.5 * star[3][which] - 16 * star[4][which] + 12.5 * star[5][which]
    assert size[5] > 1e-8
    assert 0.6 < power < 1.5  # small z: next order in 1/z shifts the exponent
    assert np.max(abs(limit)) < 0.2 * size[5]
    print(f"{name}: error falls as z^(-p), p = {power:.3f}; "
          f"extrapolated error = {np.max(abs(limit)):.1e}")
print(f"largest error at U = 0, z = 3: {max(np.max(abs(e)) for e in free_errors):.1e}")

# ---- paramagnetic self-consistent solution, half-filled simple cubic lattice ----
# Magnetic order is excluded by construction; at this U and T the paramagnetic
# DMFT solution is unstable to antiferromagnetism. The second-order self-energy
# is approximate: at the lowest frequency it is about 17% too small in magnitude.
temperature, repulsion, hop_nn = 0.05, 1.5, -0.2
omega = (2 * np.arange(256) + 1) * np.pi * temperature
nodes, node_weights = np.polynomial.legendre.leggauss(1000)
tau = (nodes + 1) / (2 * temperature)
tau_weights = node_weights / (2 * temperature)
sine = np.sin(np.outer(omega, tau))


def second_order_self_energy(weiss, u):
    """u^2 times the cube of the Weiss function in imaginary time (half filling)."""
    tail_free = weiss.imag + 1 / omega
    weiss_tau = -0.5 + 2 * temperature * tail_free @ sine
    return 1j * u**2 * (sine @ (tau_weights * weiss_tau**3))


# solver against exact diagonalization: small u, two bath levels at +-1 eV
small_u, coupling = 0.02, 0.5
test_bath = coupling**2 * (1 / (1j * omega - 1) + 1 / (1j * omega + 1))
test_model = np.diag([-small_u / 2, 1.0, -1.0])
test_model[0, 1:] = test_model[1:, 0] = coupling
exact_green = cluster_green(test_model, np.array([small_u, 0, 0]), [np.eye(3)[0]],
                            temperature, omega[:4])[:, 0, 0]
exact_sigma = 1j * omega[:4] - test_bath[:4] - 1 / exact_green
solver_sigma = second_order_self_energy(1 / (1j * omega - test_bath), small_u)[:4]
solver_error = np.max(abs(solver_sigma / exact_sigma - 1))
assert solver_error < 0.02  # the neglected order is u^4


def solve_lattice(length, bonds):
    levels, counts = np.unique(np.round(band_energies(length, bonds), 10),
                               return_counts=True)
    fractions = counts / counts.sum()
    sigma = np.zeros(len(omega), complex)
    for iteration in range(1, 2001):
        zeta = 1j * omega - sigma
        green = (1 / (zeta[:, None] - levels[None, :])) @ fractions
        weiss = 1 / (1 / green + sigma)
        new_sigma = second_order_self_energy(weiss, repulsion)
        change = np.max(abs(new_sigma - sigma))
        if change < 1e-10:
            return sigma, green, weiss, iteration
        sigma = 0.5 * (sigma + new_sigma)
    raise AssertionError("self-consistency not reached")


cubic_bonds = [((1, 0, 0), hop_nn), ((0, 1, 0), hop_nn), ((0, 0, 1), hop_nn)]
sigma, green, weiss, iterations = solve_lattice(6, cubic_bonds)
bath = 1j * omega - 1 / weiss
cubic_hop = hopping_matrix(6, cubic_bonds)
for n in (0, 1, 5, 20):
    direct = removed_site_bath(cubic_hop, 1j * omega[n] - sigma[n])
    assert abs(direct - bath[n]) < 1e-8
zeta0 = 1j * omega[0] - sigma[0]
direct = removed_site_bath(cubic_hop, zeta0)
full = np.linalg.inv(zeta0 * np.eye(len(cubic_hop)) - cubic_hop)
uncorrected = cubic_hop[0] @ full @ cubic_hop[:, 0]
subtraction = (cubic_hop[0] @ full[:, 0])**2 / full[0, 0]
shortcut = np.sum(cubic_hop[0]**2) * green[0]
assert abs(uncorrected - subtraction - direct) < 1e-9
assert abs(shortcut - direct) > 1e-4
large_sigma, large_green, large_weiss, _ = solve_lattice(24, cubic_bonds)
large_bath = 1j * omega - 1 / large_weiss
hartree = physical_constants["Hartree energy in eV"][0]

print(f"Cubic lattice, {len(cubic_hop)} sites: hopping = {hop_nn} eV, "
      f"U = {repulsion} eV, T = {temperature} eV")
print(f"relative solver error in small-U test (U = {small_u} eV) = {solver_error:.1e}")
print(f"iterations = {iterations}")
print("Imaginary parts at the lowest Matsubara frequency:")
print(f"omega_0 = {omega[0]:.6f} eV")
print(f"Sigma = {sigma[0].imag:.6f} eV")
print(f"zeta = {zeta0.imag:.6f} eV")
print(f"G_00 = {green[0].imag:.6f} 1/eV")
print(f"1/G_00 = {(1 / green[0]).imag:.6f} eV")
print(f"inverse Weiss function = {(1 / weiss[0]).imag:.6f} eV")
print(f"Delta from zeta - 1/G_00 = {bath[0].imag:.6f} eV")
print(f"Delta with site removed = {direct.imag:.6f} eV")
print(f"Delta with site removed = {direct.imag / hartree:.6f} hartree")
print(f"sum t G t without removal = {uncorrected.imag:.6f} eV")
print(f"subtracted return term = {subtraction.imag:.6f} eV")
print(f"semicircle shortcut 6 t^2 G_00 = {shortcut.imag:.6f} eV")
print(f"24x24x24 mesh: Sigma = {large_sigma[0].imag:.6f} eV, "
      f"Delta = {large_bath[0].imag:.6f} eV")
print("finished without a failed check")
```

Running it gives:

```
Triangular lattice, 49 sites, hoppings -0.3, -0.3, 0.1 eV
zeta = 0.200+0.300j eV
largest error of cavity relation = 1.6e-15 1/eV
G_00 from momentum sum = 0.502430-1.157970j 1/eV
Delta with site removed = -0.115333-0.426761j eV
zeta - 1/G_00 = -0.115333-0.426761j eV
Hypercubic lattice: exponent p in |G_R| ~ d^(-p), d = 200 to 800
displacement (1,): p = 0.5003
displacement (1, 1): p = 1.0014
displacement (2,): p = 1.0006
displacement (1, 1, 1): p = 1.5034
Star: t = 1.0 eV, U = 4.0 eV, T = 1.0 eV
z = 1: error of G_00 = 1.721e-03 1/eV, of Delta = 1.351e-02 eV
z = 2: error of G_00 = 8.742e-04 1/eV, of Delta = 6.927e-03 eV
z = 3: error of G_00 = 5.857e-04 1/eV, of Delta = 4.654e-03 eV
z = 4: error of G_00 = 4.404e-04 1/eV, of Delta = 3.504e-03 eV
z = 5: error of G_00 = 3.528e-04 1/eV, of Delta = 2.809e-03 eV
G_00: error falls as z^(-p), p = 0.992; extrapolated error = 4.3e-08
Delta: error falls as z^(-p), p = 0.988; extrapolated error = 8.4e-07
largest error at U = 0, z = 3: 1.1e-16
Cubic lattice, 216 sites: hopping = -0.2 eV, U = 1.5 eV, T = 0.05 eV
relative solver error in small-U test (U = 0.02 eV) = 1.3e-05
iterations = 47
Imaginary parts at the lowest Matsubara frequency:
omega_0 = 0.157080 eV
Sigma = -0.182242 eV
zeta = 0.339321 eV
G_00 = -1.526267 1/eV
1/G_00 = 0.655193 eV
inverse Weiss function = 0.472952 eV
Delta from zeta - 1/G_00 = -0.315872 eV
Delta with site removed = -0.315872 eV
Delta with site removed = -0.011608 hartree
sum t G t without removal = -0.163589 eV
subtracted return term = 0.152284 eV
semicircle shortcut 6 t^2 G_00 = -0.366304 eV
24x24x24 mesh: Sigma = -0.186632 eV, Delta = -0.310144 eV
finished without a failed check
```
